# Conwell-Weisskopf Impurity Scattering from a Cut-Off Rutherford Law, part 1

(Sections cited here and not found follow in the second part.)

## First half: from one Coulomb orbit to the mobility

In the example of this appendix, charged donors sit 21.5 nm apart, yet a carrier of energy $3kT$ travels 376 nm before losing its forward momentum. The carrier passes an ion about once per spacing, so most passages must do very little. The formula below shows how little, and where the answer depends on a choice rather than on Coulomb's law.

### Model and conventions

Carriers have charge $\pm q$, with $q>0$, and move in one parabolic isotropic band of mass $m$. Their kinetic energy is $E=mv^2/2$. The ions have number density $N$ and charge of magnitude $Zq$; they are fixed, so collisions are elastic. The host enters through its static permittivity $\varepsilon$. Collisions with different ions are treated as independent. All formulas are in SI units, with $E$ in joules and $N$ in m$^{-3}$.

The potential energy of a carrier at distance $r$ from an ion is

$$V(r)=\frac{sK}{r},\qquad K=\frac{Zq^2}{4\pi\varepsilon},$$

with $s=+1$ for repulsion and $s=-1$ for attraction.

### The deflection angle

A carrier approaches with speed $v$ and impact parameter $b$, the distance by which it would miss the ion if it went straight. The force is central, so the angular momentum $L=mvb$ is conserved. Let $\varphi$ be the polar angle of the position, increasing along the orbit. Then

$$\frac{d\mathbf v}{dt}=\frac{sK}{mr^2}\hat{\mathbf r},\qquad \frac{d\varphi}{dt}=\frac{L}{mr^2}.$$

Dividing the first equation by the second removes both $r$ and the time:

$$\frac{d\mathbf v}{d\varphi}=\frac{sK}{L}\,(\cos\varphi,\sin\varphi).$$

Let the carrier come in from the direction $\varphi=0$. Its initial velocity points inward and is $(-v,0)$. It leaves along $\varphi=\varphi_f$ with the same speed, because energy is conserved and $V$ vanishes far away; its final velocity is $v(\cos\varphi_f,\sin\varphi_f)$. Integrating the second component from $0$ to $\varphi_f$ gives

$$v\sin\varphi_f=\frac{sK}{L}(1-\cos\varphi_f).$$

Since $\sin\varphi_f/(1-\cos\varphi_f)=\cot(\varphi_f/2)$ and $Lv=mv^2b=2Eb$,

$$\cot\frac{\varphi_f}{2}=\frac{s\,b_{90}}{b},\qquad b_{90}=\frac{K}{2E}=\frac{Zq^2}{8\pi\varepsilon E}.$$

The initial velocity points along the angle $\pi$, so the deflection is $\theta=|\pi-\varphi_f|$. For repulsion $\varphi_f=\pi-\theta$, and $\cot(\varphi_f/2)=\tan(\theta/2)$. For attraction $\varphi_f=\pi+\theta$, and $\cot(\varphi_f/2)=-\tan(\theta/2)$. The sign $s$ cancels in both cases:

$$\tan\frac{\theta}{2}=\frac{b_{90}}{b},\qquad b=b_{90}\cot\frac{\theta}{2}. \tag{1}$$

Thus $b_{90}$ is the impact parameter for a right-angle deflection. It falls as $1/E$: fast carriers must come closer to be turned. Donors and acceptors of equal charge scatter equally in this classical model.

### Rutherford's law and its divergence

Carriers with impact parameters between $b$ and $b+db$ cross a ring of area $2\pi b\,db$ and emerge in the solid angle $d\Omega=2\pi\sin\theta\,d\theta$. From (1),

$$\left|\frac{db}{d\theta}\right|=\frac{b_{90}}{2\sin^2(\theta/2)}.$$

With $\sin\theta=2\sin(\theta/2)\cos(\theta/2)$, the differential cross section is

$$\frac{d\sigma}{d\Omega}=\frac{b}{\sin\theta}\left|\frac{db}{d\theta}\right|
=\frac{b_{90}\cos(\theta/2)}{\sin(\theta/2)}\,\frac{1}{2\sin(\theta/2)\cos(\theta/2)}\,\frac{b_{90}}{2\sin^2(\theta/2)}
=\frac{b_{90}^2}{4\sin^4(\theta/2)}. \tag{2}$$

A current decays through loss of forward momentum. A deflection by $\theta$ leaves the fraction $\cos\theta$ of the momentum along the old direction. The sideways part averages to zero, because the ions lie on all sides of the path. Each collision therefore counts with the weight $1-\cos\theta$.

At small angles this weight is $\theta^2/2$, the cross section is $4b_{90}^2/\theta^4$, and $d\Omega$ is $2\pi\theta\,d\theta$. Their product is

$$\frac{\theta^2}{2}\,\frac{4b_{90}^2}{\theta^4}\,2\pi\theta\,d\theta=4\pi b_{90}^2\,\frac{d\theta}{\theta}.$$

Its integral diverges logarithmically at $\theta\to0$. Distant passages deflect weakly, but there are too many of them. An isolated unscreened ion has no finite momentum-loss cross section, and something must limit the range.

### The cutoff

Conwell and Weisskopf's prescription assigns to each ion the passages that come within half the average spacing. The average spacing is taken as $N^{-1/3}$, the edge of a cube that contains one ion on average. Hence

$$b_{\max}=\tfrac12N^{-1/3},\qquad \tan\frac{\theta_{\min}}{2}=\frac{b_{90}}{b_{\max}}. \tag{3}$$

Deflections smaller than $\theta_{\min}$ are discarded.

The reasoning behind (3) is that a carrier well beyond this distance is usually nearer to another ion, whose passage is counted separately. For randomly placed ions the changeover is gradual: another ion is nearer with probability 41% at the distance $b_{\max}$ and 88% at $0.8N^{-1/3}$. The sharp cutoff is therefore a postulate. The forces of randomly placed distant ions do not cancel completely, and what removes the long range physically is screening by mobile charge. The second half compares the two prescriptions.

### The momentum-loss cross section and the rate

It is easiest to integrate over $b$. Equation (1) gives

$$1-\cos\theta=2\sin^2\frac{\theta}{2}=\frac{2}{1+\cot^2(\theta/2)}=\frac{2}{1+b^2/b_{90}^2}.$$

With $w=b^2/b_{90}^2$, so that $b\,db=b_{90}^2\,dw/2$,

$$\sigma_m=\int_0^{b_{\max}}\frac{2}{1+b^2/b_{90}^2}\,2\pi b\,db
=2\pi b_{90}^2\int_0^{b_{\max}^2/b_{90}^2}\frac{dw}{1+w}
=2\pi b_{90}^2\Lambda, \tag{4}$$

$$\Lambda=\ln\!\left(1+\frac{b_{\max}^2}{b_{90}^2}\right).$$

In time $dt$ a carrier sweeps past $Nv\,dt$ ions per unit area, so its mean forward momentum decays at the rate $1/\tau=Nv\sigma_m$. The two factors needed are

$$2\pi Nv\,b_{90}^2=\frac{2\pi NvZ^2q^4}{64\pi^2\varepsilon^2E^2}=\frac{NvZ^2q^4}{32\pi\varepsilon^2E^2},\qquad v=\sqrt{\frac{2E}{m}}=\frac{2\sqrt E}{\sqrt{2m}},$$

and the ratio in the logarithm is

$$\frac{b_{\max}}{b_{90}}=\frac{1}{2N^{1/3}}\,\frac{8\pi\varepsilon E}{Zq^2}=\frac{4\pi\varepsilon E}{Zq^2N^{1/3}}.$$

The Conwell-Weisskopf rate follows:

$$\boxed{\frac1{\tau(E)}=\frac{NZ^2q^4}{16\pi\sqrt{2m}\,\varepsilon^2E^{3/2}}\ln\!\left[1+\left(\frac{4\pi\varepsilon E}{Zq^2N^{1/3}}\right)^2\right]} \tag{5}$$

For $b_{\max}\gg b_{90}$ the relaxation time grows as $E^{3/2}$ divided by a slowly growing logarithm. In the opposite limit $\Lambda\to b_{\max}^2/b_{90}^2$, so $\sigma_m\to2\pi b_{\max}^2$. This is twice the area of the cutoff disc, because nearly every carrier that hits the disc is sent backwards. The rate then tends to $(\pi/2)N^{1/3}v$ and vanishes with the speed. The rate therefore has no low-energy singularity. Code should evaluate the logarithm as `log1p` to keep its precision there, and return zero at $E=0$, where (5) as written is $0/0$.

A particle simulation needs individual events instead of $\tau$. In the same model they occur at the rate $Nv\pi b_{\max}^2=(\pi/4)N^{1/3}v$. The impact parameter is uniform over the disc, so $b=b_{\max}\sqrt R$ with $R$ uniform between 0 and 1, and (1) gives the deflection. Inserting $1/\tau$ as the event rate while also sampling angles would count the weight $1-\cos\theta$ twice.

### From the rate to the mobility

Let a weak field $F$ act along $x$ on carriers of charge $q_c=\pm q$. Write the distribution as $f_0+f_1$, where $f_0\propto e^{-E/kT}$ describes a nondegenerate gas. To first order in $F$, the field drives $f_0$ and collisions remove $f_1$.

The solution has the form $f_1=v_xg(E)$. Collisions scatter carriers out of a given velocity and scatter others in. Since the energy is unchanged and the azimuth is random, the incoming term contains the average of $v_x$ after deflection, which is $v_x\cos\theta$. The net collision term is therefore $-Nv\sigma_mf_1=-f_1/\tau$. In the steady state

$$\frac{q_cF}{m}\frac{\partial f_0}{\partial v_x}=-\frac{f_1}{\tau}.$$

Because $\partial f_0/\partial v_x=-(mv_x/kT)f_0$, this gives $f_1=q_cF\tau v_xf_0/kT$. The drift velocity is the average of $v_x$ over $f_1$, and its magnitude per unit field is

$$\mu=\frac{q}{kT}\langle v_x^2\tau\rangle,$$

where the brackets denote a Maxwell average. Isotropy replaces $v_x^2$ by $v^2/3=2E/(3m)$. With $x=E/kT$, the Maxwell energy distribution is $x^{1/2}e^{-x}/\Gamma(3/2)$, and $\Gamma(5/2)=\tfrac32\Gamma(3/2)$. Hence

$$\mu=\frac{2q}{3m}\int_0^\infty\frac{x^{3/2}e^{-x}}{\Gamma(3/2)}\,\tau\,dx=\frac qm\,\overline\tau,\qquad
\overline g=\frac{1}{\Gamma(5/2)}\int_0^\infty g\,x^{3/2}e^{-x}dx. \tag{6}$$

The bar will denote this transport average throughout; it satisfies $\overline1=1$.

Equation (5) makes the integrand of $\overline\tau$ equal to $x^3e^{-x}$ divided by $\Lambda$. The function $x^3e^{-x}$ has its maximum at $x=3$. Taking the slowly varying $\Lambda$ at $E=3kT$, and using $\int_0^\infty x^3e^{-x}dx=6$ and $\Gamma(5/2)=3\sqrt\pi/4$,

$$\overline\tau\approx\frac{16\pi\sqrt{2m}\,\varepsilon^2(kT)^{3/2}}{NZ^2q^4\Lambda(3kT)}\,\frac{8}{\sqrt\pi}.$$

Multiplication by $q/m$ gives the numerical factor $128\sqrt{2\pi}$. Since $(2kT)^{3/2}=2\sqrt2\,(kT)^{3/2}$, this is

$$\boxed{\mu\approx\frac{64\sqrt\pi\,\varepsilon^2(2kT)^{3/2}}{NZ^2q^3\sqrt m\,\ln\!\left[1+\left(\dfrac{12\pi\varepsilon kT}{Zq^2N^{1/3}}\right)^2\right]}} \tag{7}$$

Equation (5) follows from the stated model without further approximation. Equation (7) adds the frozen logarithm.

### The example in numbers

The inputs are rough values typical of a lightly doped n-type 4H-SiC transistor channel: relative permittivity 10, $m=0.4\,m_0$ with $m_0$ the free-electron mass, $T=300$ K, and $N=10^{17}$ cm$^{-3}$ singly charged donors, all assumed ionised.

At $3kT=0.0776$ eV, $b_{90}=0.928$ nm. The spacing is 21.54 nm, so $b_{\max}=10.77$ nm, and

$$\frac{b_{\max}}{b_{90}}=\frac{10.77}{0.928}=11.6,\qquad \Lambda=\ln(1+11.6^2)=4.91,\qquad \theta_{\min}=9.85^\circ.$$

Equation (4) gives $\sigma_m=2\pi(0.928\ \text{nm})^2(4.91)=26.6$ nm$^2$. With $N=10^{-4}$ nm$^{-3}$, the momentum-loss length is

$$\frac{1}{N\sigma_m}=\frac{1}{10^{-4}\times26.6}\ \text{nm}=376\ \text{nm}.$$

This accounts for the opening fact. A carrier meets a cutoff disc every $1/(N\pi b_{\max}^2)=27$ nm, but the mean of $1-\cos\theta$ over the disc is $\sigma_m/(\pi b_{\max}^2)=0.073$. About fourteen encounters are needed to lose the momentum.

The speed at $3kT$ is $2.61\times10^7$ cm/s, or 261 nm/ps, so $\tau(3kT)=376/261=1.44$ ps. With the logarithm frozen,

$$\overline\tau=\frac{8}{\sqrt\pi}\,\frac{\tau(3kT)}{3^{3/2}}=0.869\times1.44\ \text{ps}=1.25\ \text{ps}.$$

The ratio $q/m$ follows from the same speed, since $mv^2/2=3kT$:

$$\frac qm=\frac{v^2}{2(3kT/q)}=\frac{(2.61\times10^7\ \text{cm/s})^2}{2\times0.0776\ \text{V}}=4.4\times10^{15}\ \frac{\text{cm}^2}{\text{V s}^2}.$$

The product is $\mu\approx5500$ cm$^2$/Vs, or 0.55 m$^2$/Vs. The average (6) with the full energy dependence gives 5454 cm$^2$/Vs, so freezing the logarithm raises the result by 0.9% relative to that average. At nine densities spaced logarithmically from $10^{14}$ to $10^{18}$ cm$^{-3}$, with the other inputs fixed, the largest such difference is 2.5%.

At fixed $N$, raising the temperature to 500 K increases the impurity-limited mobility to about 9600 cm$^2$/Vs. The factor is 1.77, whereas $(500/300)^{3/2}=2.15$; the larger logarithm at the higher energy takes back the difference.

## Second half: where the cutoff holds and what it omits

The quantities carried over are these. Carriers of mass $m$, charge $\pm q$ and energy $E$ meet $N$ ions per volume, each of charge magnitude $Zq$, in permittivity $\varepsilon$. The right-angle impact parameter is $b_{90}=K/(2E)$ with $K=Zq^2/(4\pi\varepsilon)$, and the cutoff is $b_{\max}=N^{-1/3}/2$. The rate is $1/\tau=Nv\,2\pi b_{90}^2\Lambda$ with $\Lambda=\ln(1+b_{\max}^2/b_{90}^2)$. The mobility is $\mu=q\overline\tau/m$, where the bar is the average with weight $x^{3/2}e^{-x}/\Gamma(5/2)$ and $x=E/kT$. The example has $N=10^{17}$ cm$^{-3}$ at 300 K and gives 5454 cm$^2$/Vs. Unless stated otherwise, mobilities below are full energy averages with all other inputs held fixed.

### How much rests on the choice of spacing

For randomly placed ions, the probability that none lies within $r$ of a given one is $e^{-4\pi Nr^3/3}$. The mean nearest-neighbour distance is the integral of this probability over $r$. With $t=4\pi Nr^3/3$,

$$\int_0^\infty e^{-4\pi Nr^3/3}dr=\left(\frac{3}{4\pi N}\right)^{1/3}\frac13\int_0^\infty t^{-2/3}e^{-t}dt=\Gamma\!\left(\tfrac43\right)\left(\frac{3}{4\pi N}\right)^{1/3}=0.554\,N^{-1/3}.$$

Half of this distance is an equally arguable cutoff. It raises the mobility from 5454 to 7309 cm$^2$/Vs, by 34%. A logarithm softens the dependence on $b_{\max}$ but does not remove it: for $b_{\max}\gg b_{90}$, a small fractional change in $b_{\max}$ changes the rate by $2/\Lambda$ times that fraction, which is about 0.4 here. Agreement with another model to within a few percent should be read with this in mind.

The classical orbit and a cutoff at half the ion spacing give the scattering rate (5) and the mobility estimate (7), but an equally arguable cutoff raises the example's mobility by 34%. What remains is to examine the cutoff in quantum terms, compare it with screening, and assess carrier-carrier collisions, lattice vibrations and the other assumptions.
